# Kick-out diffusion of gold in dislocation-free silicon

## 1. A closed piece of crystal

Gold moves through silicon quickly as an interstitial atom, Au$_i$, but most of it ends up on lattice sites, as Au$_s$, which is taken as immobile. In the kick-out reaction an interstitial gold atom takes a lattice site and ejects the silicon atom there, which becomes a self-interstitial I:

$$\mathrm{Au}_i\rightleftharpoons \mathrm{Au}_s+\mathrm{I}.$$

Let $C_i,C_s,C_I$ be the three concentrations, and let $\bar C_i,\bar C_s,\bar C_I$ be their values in equilibrium with the gold source at the surface (labelled "eq" in the numerical output). Lengths are in cm and times in s.

Consider first a piece of crystal that gold interstitials can enter freely, so that $C_i=\bar C_i$, but that self-interstitials cannot leave. It starts with $C_s=0$ and $C_I=\bar C_I$. Each reaction makes one Au$_s$ and one I, hence

$$C_I=\bar C_I+C_s.$$

The forward rate is $k_fC_i$ and the reverse rate $k_rC_sC_I$. They balance when $C_sC_I/C_i=k_f/k_r$. The same constant applies in equilibrium with the source, so

$$\frac{C_sC_I}{C_i}=\frac{\bar C_s\bar C_I}{\bar C_i}.$$

With $C_i=\bar C_i$ the two conditions combine to

$$C_s(C_s+\bar C_I)=\bar C_s\bar C_I,\qquad
C_s=\tfrac12\left[-\bar C_I+\sqrt{\bar C_I^2+4\bar C_s\bar C_I}\right].$$

The positive root is taken because a concentration cannot be negative. For $\bar C_I\ll\bar C_s$ it is close to $\sqrt{\bar C_s\bar C_I}$.

Take $\bar C_s=10^{16}$ and $\bar C_I=10^{12}$ cm$^{-3}$. The root is $9.95\times10^{13}$ cm$^{-3}$, one percent of the solubility. Gold is available, yet the reaction stops, because its own product has accumulated. Further uptake requires the removal of self-interstitials.

## 2. Letting the self-interstitials leave

Now let the crystal be a wafer with faces at $x=0$ and $x=d$. Both faces hold all three species at their equilibrium values; in particular, they are perfect sinks for I. There are no internal sinks, which is what "dislocation-free" means here, and for the moment no vacancies. With constant diffusivities and net reaction rate $R=k_fC_i-k_rC_sC_I$,

$$\partial_tC_s=R,\quad
\partial_tC_i=D_iC_i''-R,\quad
\partial_tC_I=D_IC_I''+R,$$

where a prime means $\partial_x$. Subtracting the third balance from the first removes $R$:

$$\partial_t(C_s-C_I)=-D_IC_I''.\tag{1}$$

This is the bookkeeping of section 1 with an exit added: the excess of substitutional gold over self-interstitials grows as I flows away.

Suppose that gold supply is so fast that $C_i=\bar C_i$ everywhere, and that the reaction is locally balanced. Then $C_I=\bar C_I\bar C_s/C_s$, and differentiation gives

$$\partial_xC_I=-\frac{\bar C_I\bar C_s}{C_s^2}\,\partial_xC_s,\qquad
\partial_tC_I=-\frac{\bar C_I\bar C_s}{C_s^2}\,\partial_tC_s=-\frac{C_I}{C_s}\,\partial_tC_s.$$

Inserting both in (1), the minus sign of the gradient cancels the one on the right:

$$\left(1+\frac{C_I}{C_s}\right)\partial_tC_s
=\partial_x\!\left(\frac{D_I\bar C_I\bar C_s}{C_s^2}\,\partial_xC_s\right).\tag{2}$$

Once $C_I\ll C_s$, the bracket on the left is 1 and the kick-out diffusion equation follows:

$$\partial_tC_s=\partial_x(D_{\rm eff}\,\partial_xC_s),\qquad
D_{\rm eff}=D^*\left(\frac{\bar C_s}{C_s}\right)^2,\qquad
D^*=\frac{D_I\bar C_I}{\bar C_s}.\tag{3}$$

The inverse square comes from the gradient of $1/C_s$. Where gold is scarce, mass action permits a high concentration of I, and a given difference in $C_s$ then corresponds to a large difference in $C_I$. The gold profile falls inward, so $C_I$ rises inward and I flows outward. Once $C_I\ll C_s$, a nearly equal number of gold atoms moves inward.

**Limit of small $C_s$.** Equation (3) seems to give an infinite diffusivity as $C_s\to0$, but there its condition $C_I\ll C_s$ fails. Dividing the coefficient in (2), which equals $D_IC_I/C_s$, by the bracket gives

$$\frac{D_IC_I/C_s}{1+C_I/C_s}=D_I\frac{C_I}{C_s+C_I}<D_I .$$

This is the diffusivity of a small disturbance on a uniform background. On the plateau of section 1, where $C_I\approx C_s$, it is about $D_I/2$. As long as $C_i=\bar C_i$ is held everywhere, and without vacancies or internal sinks, a small disturbance of the gold distribution therefore cannot spread faster than the self-interstitials diffuse. If $C_i$ can vary, interstitial gold can also carry a disturbance, and this bound no longer applies.

## 3. Giving gold a finite supply

Setting $C_i=\bar C_i$ leaves no gradient to carry gold inward, which is acceptable only if $D_i\bar C_i$ is very large. To find how large, define

$$s=\frac{C_s}{\bar C_s},\quad a=\frac{C_i}{\bar C_i},\quad b=\frac{C_I}{\bar C_I},\quad
r=\frac{D_I\bar C_I}{D_i\bar C_i}.$$

Local balance now reads $sb=a$. The ratio $r$ compares the capacity of I to leave with the capacity of gold to enter.

Adding the balances of the two mobile species again removes $R$:

$$\partial_t(C_i+C_I)=D_iC_i''+D_IC_I''.$$

When the stored amounts of both mobile species change much more slowly than $C_s$, each term on the right has magnitude close to $\partial_tC_s$, with opposite signs, and the left side is small by comparison. This does not hold at the start, while interstitial gold and self-interstitials are still accumulating inside the wafer. Later, dropping the left side gives $(D_iC_i+D_IC_I)''=0$, so the sum is linear in $x$. Its slope vanishes at the midplane by symmetry, so it is constant and equals its surface value. Division by $D_i\bar C_i$ yields

$$a+rb=1+r.\tag{4}$$

Substituting $a=sb$ gives $b(s+r)=1+r$, and therefore

$$b=\frac{1+r}{s+r},\qquad a=\frac{s(1+r)}{s+r},\qquad
b'=-\frac{1+r}{(s+r)^2}\,s'.$$

With the storage of I dropped, (1) is $\bar C_s\partial_ts=-D_I\bar C_Ib''$. Inserting $b'$ and dividing by $\bar C_s$,

$$\partial_ts=\partial_x(D_{\rm eff}\,\partial_xs),\qquad
D_{\rm eff}=D^*\frac{1+r}{(s+r)^2}.\tag{5}$$

**Two limits.** If $r\ll1$ and also $r\ll s$, (5) returns $D^*/s^2$. The second condition is the stricter one inside the wafer, where $s$ is small. If $r\gg1$, then $s\le1$ is negligible beside $r$ and

$$D_{\rm eff}\to\frac{D^*}{r}=\frac{D_i\bar C_i}{\bar C_s},$$

a constant set by gold supply. The inverse-square law thus belongs to the regime in which the outflow of I is the bottleneck. Between the limits, $\ln D_{\rm eff}=\text{const}-2\ln(s+r)$ gives

$$\frac{d\ln D_{\rm eff}}{d\ln s}=-\frac{2s}{s+r}.\tag{6}$$

**Numerical test.** The three original balances were solved with all storage and with a finite reaction rate, $k_r=4\pi\rho_cD_I$, where $\rho_c=0.5$ nm is a capture radius. The wafer is 500 µm thick and the time is 4 h; $D_I=3\times10^{-6}$ cm$^2$/s and $\bar C_i=3\times10^{13}$ cm$^{-3}$. The diffusivity was obtained from its definition: gold gained behind a plane, per unit time, divided by the concentration gradient there. Only $D_i$ was changed between runs, and the slopes were fitted over $0.16<s<0.8$. The run with $r=0.0001$ uses $D_i=10^{-3}$ cm$^2$/s, which serves to reach the limit of fast supply and is not a realistic value for gold.

- For $r=0.0001$ the slope is $-1.998$.
- For $r=0.01$ it is about $-1.94$. Equation (6) runs from $-1.88$ to $-1.98$ over this range.
- For $r=1$ it is about $-0.56$, and (6) runs from $-0.28$ to $-0.89$. Because the local slope varies so much, the fitted value shifts by about $0.02$ with the distribution of the fitted points. The inverse square has been lost.

In all three runs the measured diffusivity agrees with (5) to better than 0.7 %.

## 4. Opening exits inside the crystal

If limited outflow causes the inverse square, then removing I inside the crystal should abolish it, with everything else unchanged. Let internal sinks remove I at the rate $D_I\kappa(C_I-\bar C_I)$, where $\kappa$ is the sink strength in cm$^{-2}$. Very dense sinks hold $b=1$, so local balance gives $a=s$. Equation (1) no longer applies, since I now disappears locally, but gold is still conserved. Adding the two gold balances,

$$\partial_t(C_s+C_i)=D_iC_i''.$$

With $C_s=\bar C_ss$ and $C_i=\bar C_is$ this becomes

$$(\bar C_s+\bar C_i)\,\partial_ts=D_i\bar C_i\,s'',\qquad
D_{\rm eff}=\frac{D_i\bar C_i}{\bar C_s+\bar C_i},$$

which does not depend on concentration. For $D_i=10^{-5}$ cm$^2$/s it is $2.99\times10^{-8}$ cm$^2$/s. As a test, the full balances with $\kappa=10^9$ cm$^{-2}$ were compared with the Fourier-series solution for this constant diffusivity. After 4 h the profiles agree to 0.02 %.

The midplane then holds $7.67\times10^{15}$ cm$^{-3}$ of substitutional gold. Without sinks, and with all other parameters the same, it holds $1.35\times10^{15}$ cm$^{-3}$, smaller by a factor of 5.7. The gold source and the product $D_i\bar C_i$ are the same in both crystals; what differs is the way out for I, and with it the amount of gold taken up.

## 5. The wafer profile

In the regime of (3) the wafer problem can be solved in closed form. Since $s^{-2}s'=-(1/s)'$, the equation is

$$\partial_ts=-D^*\,\partial_x^2\!\left(\frac1s\right).$$

Try a profile of fixed shape whose height grows with time, $s=\sqrt{t/\tau}\,/g(x)$, with $g=1$ at the midplane. The two sides become

$$\frac{1}{2\sqrt{t\tau}\,g}=-D^*\sqrt{\frac{\tau}{t}}\;g''.$$

Multiplying by $\sqrt{t/\tau}$ removes the time, which confirms the choice of the square root:

$$g''=-\frac{1}{2D^*\tau\,g}.$$

At the surface $s=1$, so $g=\sqrt{t/\tau}$ there, which is the midplane value of $s$. While this is small, $g(0)=0$ is a good approximation; it amounts to an infinite surface concentration. Multiplying by $2g'$ and integrating from the midplane, where $g'=0$ and $\ln g=0$,

$$g'^2=\frac{1}{D^*\tau}\ln\frac1g .$$

Between the surface and the midplane $g$ increases, so the positive root applies:

$$x=\sqrt{D^*\tau}\int_0^g\frac{dg_1}{\sqrt{\ln(1/g_1)}} .$$

Put $g_1=e^{-w^2}$, so that $dg_1=-2we^{-w^2}dw$ and the root in the denominator is $w$. The lower limit $g_1=0$ becomes $w=\infty$. With $u=\sqrt{\ln(1/g)}$,

$$x=2\sqrt{D^*\tau}\int_u^\infty e^{-w^2}dw=\sqrt{\pi D^*\tau}\;\mathrm{erfc}\,u .$$

At the midplane $x=d/2$ and $u=0$, where $\mathrm{erfc}\,0=1$. Hence $\sqrt{\pi D^*\tau}=d/2$, or $\tau=d^2/(4\pi D^*)$. For $x\le d/2$ the result is

$$C_s=C_m\exp\!\left\{\left[\mathrm{erfc}^{-1}\!\left(\frac{2x}{d}\right)\right]^2\right\},\qquad
C_m=\bar C_s\,\frac{2}{d}\sqrt{\pi D^*t},\tag{7}$$

with the mirror image in the other half. The profile is U-shaped, and its midplane value grows as $\sqrt t$ and falls as $1/d$.

**Where it holds.** Equation (7) needs $C_m\ll\bar C_s$ and a point not too near the surface, where it diverges. It also needs $C_m$ well above the plateau of section 1, and $r\ll C_m/\bar C_s$. The finite surface value makes the true midplane concentration lower: the outflow of I is driven by the difference between $b$ inside and $b=1$ at the face, whereas (7) sets $b=0$ at the face.

To test the solution deep in its range, the inverse-square equation was solved numerically with $s=1$ at the surface and initially $s=3\times10^{-4}$ inside, until (7) predicts a midplane value $s=0.010$. For $x>0.1d$ the two profiles differ by less than 0.5 %. This tests the mathematics of (7); at so low a concentration the real plateau would matter.

## 6. Admitting vacancies

Interstitial gold can also fill a vacancy V, by $\mathrm{Au}_i+\mathrm V\rightleftharpoons\mathrm{Au}_s$. Let $R_1$ be the net kick-out rate and $R_2$ the net rate of this second reaction. Then

$$\partial_tC_s=R_1+R_2,\quad
\partial_tC_I=D_IC_I''+R_1,\quad
\partial_tC_V=D_VC_V''-R_2 .$$

The combination free of both rates is

$$\partial_t(C_s-C_I+C_V)=-D_IC_I''+D_VC_V''.$$

For fast supply, $a=1$, the two local balances give $b=1/s$ and $C_V/\bar C_V=s$. Their product is 1, so the mutual annihilation of I and V is locally balanced too. Whatever its net rate, it removes one I and one V together and cancels from $C_V-C_I$, so the combination above is unchanged. Dropping the storage of I and V and dividing by $\bar C_s$,

$$D_{\rm eff}=D^*\left(\frac1{s^2}+q\right),\qquad q=\frac{D_V\bar C_V}{D_I\bar C_I}.\tag{8}$$

Vacancies add a constant. Relative to the kick-out term it is $qs^2$, largest at the surface. With $D_V=10^{-6}$ cm$^2$/s and $\bar C_V=10^{12}$ cm$^{-3}$, $q=0.333$: the addition is 33 % at $s=1$ but 0.6 % at $s=0.1345$, the midplane value found below. A solution of the balances with vacancies included and $r=0.0001$ reproduces (8) to 0.56 %. For this assumed $q$, its midplane concentration after 4 h is 1.0 % higher than without vacancies; the increase is nearly proportional to $q$, about 3 % for $q=1$. The assumed $q$ is on the low side, since common estimates for silicon at this temperature lie roughly between 0.5 and 1.

## 7. Four hours at 1273 K

The parameters used so far are round values for gold in silicon near 1273 K. They give

$$D_I\bar C_I=(3\times10^{-6})(10^{12})=3\times10^6\ \mathrm{cm^{-1}s^{-1}},$$
$$D_i\bar C_i=(10^{-5})(3\times10^{13})=3\times10^8\ \mathrm{cm^{-1}s^{-1}},$$
$$D^*=\frac{3\times10^6}{10^{16}}=3\times10^{-10}\ \mathrm{cm^2/s},\qquad r=0.01 .$$

With $d=0.05$ cm and $t=14400$ s, the closed formula (7) predicts

$$\frac{C_m}{\bar C_s}=40\sqrt{\pi(3\times10^{-10})(14400)}=0.147,\qquad C_m=1.47\times10^{15}\ \mathrm{cm^{-3}} .$$

The full balances with $r=0.0001$ give $1.43\times10^{15}$ cm$^{-3}$, which is 3 % lower. The finite surface value acts in this direction; the storage of I, also neglected in (7), can contribute as well, and the two shares were not separated. From 1 h to 4 h this concentration grows by a factor of 2.006, against 2 from the square-root law. The closeness is partly accidental: the concentration lies about 3 % below (7) at both times, and this deviation cancels in the ratio. With the example's own $r=0.01$ the midplane concentration is $1.35\times10^{15}$ cm$^{-3}$, another 6 % lower, because gold supply now takes a share of the control. At the midplane the closed formula is therefore about 10 % too high for this example; close to the surface, where (7) diverges, the excess is larger. Equation (5), solved numerically, comes within 1 %.

At the midplane $s=0.1345$, and section 3 gives

$$b=\frac{1.01}{0.1445}=6.99,\qquad a=0.1345\times6.99=0.940 .$$

The full solution has the same values. Self-interstitials are sevenfold supersaturated, while interstitial gold is only 6 % below equilibrium: the crystal is nearly full of mobile gold and waits for I to leave. The local diffusivity is $1.45\times10^{-8}$ cm$^2$/s from (5); the pure inverse square would give $1.66\times10^{-8}$, which is 14 % more. Near the surface $D_{\rm eff}$ is close to $D^*$, about fifty times smaller than at the midplane. The storage of both mobile species, neglected in (5), is small by the end of the anneal: at the midplane $C_I/C_s=0.5$ % and $C_i/C_s$ is about 2 %.

**The real case.** The parameters are rough, and $D_I$ and $\bar C_I$ are each less certain than their product. As long as $C_I\ll C_s$ and the initial plateau lies well below $C_m$, that matters little for (3) and (7), which contain only the product. The plateau itself depends on $\bar C_I$ separately. Real wafers can break the assumption of no internal sinks. A sink strength of 100 cm$^{-2}$ raises the midplane concentration by 1.3 %, and the dense sinks of section 4 raise it 5.7-fold, so the crystal's perfection must be known before (7) is used to predict a gold concentration. Faces that absorb I imperfectly would slow the uptake; this was not sized, nor were precipitation and changes during cooling.

In lightly doped material the Fermi level stays close to its intrinsic position. A rough band gap of 0.77 eV and density-of-states masses of 1.1 electron masses give an intrinsic carrier density of about $8\times10^{18}$ cm$^{-3}$, and even $\bar C_s$ is about a thousandth of that. Gold therefore hardly shifts the Fermi level. In layers doped above the intrinsic density, the equilibrium concentrations of charged species depend on the doping. Where the doping varies with position they vary too, and the constant coefficients assumed here no longer apply. The remaining values are in the numerical output.

## Computed results

```
temperature: 1273 K; anneal: 4 h
wafer thickness: 500 um
D_i: 1.0e-05 cm2/s; C_i eq: 3.0e+13 cm^-3
D_I: 3.0e-06 cm2/s; C_I eq: 1.0e+12 cm^-3
D_V: 1.0e-06 cm2/s; C_V eq: 1.0e+12 cm^-3
C_s eq: 1.0e+16 cm^-3; capture radius: 0.5 nm
D_I C_I eq: 3.00e+06 cm^-1 s^-1
D_i C_i eq: 3.00e+08 cm^-1 s^-1
Dstar: 3.00e-10 cm2/s; r: 0.0100
initial plateau C_s, formula: 9.950e+13 cm^-3
initial plateau C_s, full model at 5 s: 9.833e+13 cm^-3
midplane C_s, closed formula: 1.474e+15 cm^-3
midplane C_s, fast supply, full model: 1.433e+15 cm^-3
midplane growth from 1 h to 4 h, fast supply: 2.006
midplane C_s, example, full model: 1.345e+15 cm^-3
midplane C_s, example, reduced equation: 1.354e+15 cm^-3
midplane C_s/C_s eq, example: 0.1345
midplane C_I/C_I eq, example: 6.990
midplane C_i/C_i eq, example: 0.9403
midplane D_eff, inverse square: 1.658e-08 cm2/s
midplane D_eff, with r: 1.451e-08 cm2/s
midplane slope -2s/(s+r), example: -1.862
fast supply: r = 0.0001, fitted slope = -1.998, largest D_eff error = 0.45 %
example supply: r = 0.01, fitted slope = -1.939, largest D_eff error = 0.40 %
slow supply: r = 1, fitted slope = -0.556, largest D_eff error = 0.63 %
largest error of pure inverse square, fast: 0.56 %
largest mass-action error, example: 6.0e-06
largest error of a + r b = 1 + r: 1.5e-04
largest reduced-equation profile error: 0.62 %
closed-profile test: time 66.3 s, midplane s 0.010, largest error 0.44 %
dense sinks, strength: 1.0e+09 cm^-2
dense sinks, constant D_eff: 2.991e-08 cm2/s
dense sinks, midplane C_s: 7.674e+15 cm^-3
dense sinks, largest profile error: 0.02 %
vacancy ratio D_V C_V/(D_I C_I): 0.333
vacancy formula, largest D_eff error: 0.56 %
vacancies change midplane C_s by: 1.04 %
few sinks, strength: 100 cm^-2
few sinks change midplane C_s by: 1.28 %
midplane storage ratio C_I/C_s: 0.52 %
rough gap: 0.77 eV; rough density-of-states mass: 1.1 m_e
rough intrinsic carrier density: 7.6e+18 cm^-3
C_s eq / intrinsic carrier density: 1.3e-03
```
